\section*{Why a gigahertz phononic gap leaves a room-temperature solid conducting heat}

\section{Definitions and conventions}

Heat flows along $z$ in an electrically insulating solid, and $\kappa$ is its lattice thermal conductivity, defined by $J=-\kappa\,dT/dz$. The angular frequency is $\omega=2\pi f$. A complete phononic gap from $f_1$ to $f_2$ is a frequency window without propagating modes in any direction or polarization.

The model has three acoustic branches with the same linear dispersion $\omega=vk$, filled up to a Debye cutoff $f_c$. A mode relaxes towards equilibrium in a time $\tau(\omega)$. Its heat capacity is $c(\omega)=\hbar\omega\,\partial n_0/\partial T$, where $n_0$ is the Bose occupation. In the classical limit $\hbar\omega n_0\to k_BT$ up to a constant, so $c=k_B$.

The claim to be examined is this: since no wave crosses a complete gap, a solid with such a gap in the gigahertz range is a thermal insulator at room temperature. To isolate the gap, velocities and lifetimes outside it are held fixed. What a real periodic structure does to them is treated separately below.

\section{The counter-example}

The parameters are round numbers, roughly in the regime of tin dioxide, SnO$_2$, an oxide whose heat is carried mainly by the lattice:
\[
v=4\ \text{km/s},\quad \kappa_0=50\ \text{W/(m K)},\quad f_c=10\ \text{THz},\quad T=300\ \text{K}.
\]
The gap extends from 5 to 10 GHz.

\subsection{Heat carried at each frequency}

In a weak steady gradient the occupation obeys $v_z\,\partial n_0/\partial z=-(n-n_0)/\tau$, so
\[
n=n_0-v_z\tau\,\frac{\partial n_0}{\partial T}\frac{dT}{dz}.
\]
The equilibrium part carries no net heat, because modes with $v_z$ and $-v_z$ cancel. The rest gives
\[
J=\frac1V\sum\hbar\omega\,v_z n=-\frac{dT}{dz}\,\frac1V\sum c\,v_z^2\tau ,
\qquad
\kappa=\frac1V\sum c\,v_z^2\tau .
\]
Wave vectors have density $V/(2\pi)^3$. Three branches therefore contain, per unit volume,
\[
3\,\frac{4\pi k^2dk}{(2\pi)^3}=\frac{3k^2dk}{2\pi^2}=\frac{3\omega^2}{2\pi^2v^3}\,d\omega
\]
modes, where $k=\omega/v$ was used. The average of $v_z^2$ over directions is $v^2/3$. Hence
\begin{equation}
\kappa=\int_0^{\omega_c}\frac{c(\omega)\,\omega^2\tau(\omega)}{2\pi^2v}\,d\omega .
\label{spectrum}
\end{equation}
Now take $c=k_B$ and the inverse-square lifetime $\tau=A/\omega^2$. The factor $\omega^2$ from the density of modes cancels the one in the lifetime:
\begin{equation}
\kappa_0=\int_0^{\omega_c}\frac{k_BA}{2\pi^2v}\,d\omega=\frac{k_BA\,\omega_c}{2\pi^2v}.
\label{flat}
\end{equation}
The integrand is constant, so equal frequency windows carry equal heat.

\subsection{Numbers}

Equation (\ref{flat}) fixes the lifetime constant:
\[
A=\frac{2\pi^2v\kappa_0}{k_B\omega_c}=4.55\times10^{15}\ \text{s}^{-1}.
\]
The lifetime is 1.15 ps at 10 THz and 1.15 $\mu$s at 10 GHz. The corresponding mean free paths $v\tau$ are 4.6 nm and 4.6 mm.

All modes below 10 GHz together carry
\[
\frac{10\ \text{GHz}}{10\,000\ \text{GHz}}=0.1\ \text{percent}
\]
of the heat, or 0.05 W/(m K). The gap covers half of that range and removes 0.025 W/(m K). The conductivity falls from 50 to 49.975 W/(m K), and the solid is not an insulator.

The long lifetimes do matter. The number of modes below $f$ grows as $f^3$, so only $10^{-9}$ of the modes lie below 10 GHz. Their mean lifetime is $10^6$ times the mean over all modes, which raises their share of the heat to $10^{-3}$, but no further.

\section{The general statement and its proof}

\textbf{Statement.} Let the branches be linear and isotropic, with $0\le c(\omega)\le k_B$ and a scattering rate $1/\tau\ge\omega^2/A$. Then the modes between $\omega_1$ and $\omega_2$ contribute
\begin{equation}
\kappa_{12}\le\frac{k_BA(\omega_2-\omega_1)}{2\pi^2v}.
\label{bound}
\end{equation}
If $c=k_B$ and $1/\tau=\omega^2/A$ up to the cutoff, equality holds, and a complete gap by itself removes the fraction $(f_2-f_1)/f_c$ of the conductivity.

\textbf{Proof.} The assumption on the rate gives $\omega^2\tau\le A$. With $c\le k_B$, the integrand of (\ref{spectrum}) is at most $k_BA/(2\pi^2v)$ at every frequency. Integrating from $\omega_1$ to $\omega_2$ gives (\ref{bound}). When both assumptions are equalities the integrand equals this constant, and division by (\ref{flat}) gives $(\omega_2-\omega_1)/\omega_c=(f_2-f_1)/f_c$. This completes the proof.

The Bose heat capacity satisfies the first assumption. With $x=\hbar\omega/k_BT$,
\[
\frac{c}{k_B}=\frac{x^2e^x}{(e^x-1)^2}=\left(\frac{x/2}{\sinh(x/2)}\right)^2\le1,
\]
because $\sinh y\ge y$ for $y\ge0$. Any scattering added to the rate $\omega^2/A$ satisfies the second. For the example's $A$ and $v$, the 5--10 GHz gap can thus never remove more than 0.025 W/(m K). The bound concerns heat in W/(m K); the share can change, because the total changes too.

\subsection{Other lifetime laws}

Suppose $\tau\propto\omega^{-n}$ with $n<3$. The classical integrand is then proportional to $\omega^{2-n}$, and
\[
\frac{\int_0^{\omega_g}\omega^{2-n}d\omega}{\int_0^{\omega_c}\omega^{2-n}d\omega}
=\left(\frac{f_g}{f_c}\right)^{3-n}.
\]
For $f_g=10$ GHz the share is 0.0001 percent at $n=1$ and 3.2 percent at $n=2.5$. At $n\ge3$ the integral diverges at low frequency, and some other process, such as scattering at the sample surface, must limit it. The figure of 0.1 percent therefore belongs to $n=2$.

\subsection{Point defects}

Point defects add a rate proportional to $\omega^4$. Let $f_d$ be the frequency at which it equals $\omega^2/A$. Then
\[
\frac1\tau=\frac{\omega^2}{A}\left(1+\frac{f^2}{f_d^2}\right),\qquad
\omega^2\tau=\frac{A}{1+f^2/f_d^2}.
\]
Since $\int_0^{f}df'/(1+f'^2/f_d^2)=f_d\arctan(f/f_d)$,
\[
\frac{\kappa}{\kappa_0}=\frac{f_d}{f_c}\arctan\frac{f_c}{f_d},\qquad
\text{share below }f_g=\frac{\arctan(f_g/f_d)}{\arctan(f_c/f_d)}.
\]
With $f_d=500$ GHz the conductivity is 3.8 W/(m K) and the share below 10 GHz is 1.3 percent. Taken at face value, the formula gives a share of 10 percent at $f_d=63$ GHz, where $\kappa=0.50$ W/(m K). The defects, not a gap, have then made the solid a poor conductor.

These cases stretch the defect law too far. Already for $f_d=500$ GHz the mean free path at 10 THz would be $4.6\ \text{nm}/(1+20^2)\approx0.01$ nm, less than an atomic spacing. If the mean free path levels off at a larger value, the high frequencies carry more heat than calculated, and the share below 10 GHz is smaller.

\subsection{Finite size}

Scattering at surfaces a distance $L$ apart may be modelled by an added rate $v/L$. With $\omega_b^2=vA/L$,
\[
\omega^2\tau=\frac{A\omega^2}{\omega^2+\omega_b^2}=A\left(1-\frac{\omega_b^2}{\omega^2+\omega_b^2}\right),
\]
and integration up to the cutoff gives
\begin{equation}
1-\frac{\kappa}{\kappa_0}=\frac{f_b}{f_c}\arctan\frac{f_c}{f_b}.
\label{size}
\end{equation}
At $f_b$ the bulk mean free path $vA/\omega_b^2$ equals $L$. For $L=1$ mm the conductivity falls by 0.34 percent, and the share below 10 GHz drops to 0.006 percent. The surfaces of a millimetre sample have already suppressed most of the heat that the gap was meant to stop.

\section{What a periodic stack adds to its first gap}

A multilayer also changes velocities outside its first gap. Consider waves at normal incidence on alternating layers of equal thickness $d/2$, equal sound speed $v$ and impedance ratio $\zeta$. Such a stack has no complete gap for all directions, but its bands can be found in closed form.

Each layer adds the phase $\varphi=\omega d/(2v)$. In suitable units, its transfer matrix for particle velocity and stress is
\[
M(Z)=\begin{pmatrix}\cos\varphi & i\sin\varphi/Z\\ iZ\sin\varphi&\cos\varphi\end{pmatrix}.
\]
The product of two such matrices has determinant 1 and, by Bloch's theorem, eigenvalues $e^{\pm iqd}$. Half its trace is therefore
\[
\cos qd=\cos^2\varphi-\tfrac12\left(\zeta+\tfrac1\zeta\right)\sin^2\varphi .
\]
Subtract both sides from 1 and use $1-\cos qd=2\sin^2(qd/2)$:
\[
\sin^2\frac{qd}{2}=\frac{(1+\zeta)^2}{4\zeta}\sin^2\varphi=\frac{\sin^2\varphi}{t^2},
\qquad t^2=1-r^2,\quad r=\frac{\zeta-1}{\zeta+1}.
\]
Here $r$ is the amplitude reflection of one interface. Waves propagate where $|\sin\varphi|<t$.

For $\zeta=3$, $r=1/2$ and $t=\sqrt3/2$, so the first gap runs from $\varphi=\pi/3$ to $2\pi/3$. Placing its centre $\varphi=\pi/2$ at 7.5 GHz puts the edges at 5 and 10 GHz. The layers are a quarter wavelength thick, $v/(4\times7.5\ \text{GHz})=133$ nm, and the period is 267 nm. The second material is hypothetical.

Differentiating $\sin\varphi=t\sin(qd/2)$ gives the group velocity in the first band:
\[
\frac{v_g}{v}=\frac{d\varphi}{d(qd/2)}=\frac{t\cos(qd/2)}{\cos\varphi}
=\frac{\sqrt{t^2-\sin^2\varphi}}{\cos\varphi}.
\]
One normal-incidence channel contributes $\int dq\,v_g^2\tau=\int d\omega\,v_g\tau$, so at fixed $\tau$ its heat is multiplied by $v_g/v$. The magnitude of this factor repeats, with reflections, in every interval of $\varphi$ of length $\pi/2$. Counting gaps as zero and setting $\sin\varphi=t\sin\theta$, its frequency average is
\begin{align*}
\left\langle\frac{v_g}{v}\right\rangle
&=\frac2\pi\int_0^{\pi/2}\frac{t^2\cos^2\theta}{1-t^2\sin^2\theta}\,d\theta\\
&=\frac2\pi\int_0^{\pi/2}\left[1-\frac{1-t^2}{1-t^2\sin^2\theta}\right]d\theta .
\end{align*}
With $u=\tan\theta$, the remaining integral is
\[
\int_0^{\pi/2}\frac{d\theta}{1-t^2\sin^2\theta}
=\int_0^\infty\frac{du}{1+(1-t^2)u^2}=\frac{\pi}{2\sqrt{1-t^2}},
\]
and therefore
\[
\left\langle\frac{v_g}{v}\right\rangle=1-\sqrt{1-t^2}=1-|r| .
\]
For the example the average is one half. To estimate the effect on $\kappa$, let all directions be slowed like the normal one. The interval from 0 to 15 GHz contains the first gap and the flattened bands beside it. It loses half its heat, which is $0.5\times15/10\,000=0.075$ percent of the total.

A large reduction by this coherent mechanism would need the gaps and slowed bands to continue up to terahertz frequencies. That requires waves to stay coherent over at least about one period. The mean free path exceeds 267 nm only below 1.3 THz, where 13 percent of the heat is carried. With sharp interfaces, halving this part lowers $\kappa$ by about 6.6 percent. Partial reflection of phonons with shorter mean free paths, omitted here, adds to the loss.

If the interfaces instead scatter diffusely, (\ref{size}) with $L=133$ nm gives a loss of 26 percent. This is a crude estimate, not a bound, because poorly transmitting interfaces would remove more. The same diffuse rate at gigahertz frequencies would destroy the coherence on which the gap depends. Making those low frequencies specular again would restore at most 0.1 percent of $\kappa_0$. Either way, the larger reduction comes from phonons far above 10 GHz, not from the gigahertz gap.

\section{Temperature and the real material}

At 300 K and 10 THz, $x=1.6$. Bose statistics then reduce the heat capacity near the cutoff, and numerical integration of (\ref{spectrum}) gives a share of 0.107 percent below 10 GHz, instead of 0.1.

Cooling changes the conclusion. At 0.1 K, 10 GHz corresponds to $x=4.8$. With a mean free path fixed by a 1 mm sample, $\tau$ is constant and the integrand is proportional to $x^4e^x/(e^x-1)^2$. Numerical integration puts 56 percent of the heat below 10 GHz, so blocking gigahertz modes can then matter greatly.

The Debye cutoff is a strong simplification for SnO$_2$. Its primitive cell has six atoms, so the acoustic branches fill one sixth of the Debye volume. At fixed $v$ their cutoff is $10/6^{1/3}=5.5$ THz, and the share below 10 GHz rises to 0.18 percent. Real branches also bend. Take $\omega=\omega_m\sin y$ with $y=\pi k/(2K)$, where $K$ is the radius of this smaller zone. Keeping the initial slope $v$ gives $f_m=(2/\pi)\times5.5=3.5$ THz. With $\tau=A/\omega^2$, the weight $k^2v_g^2\tau$ is proportional to $y^2\cot^2y$, and numerical integration gives a share of 0.32 percent. Heat carried by optical modes, omitted here, would lower it.

The chosen conductivity and sound speed are rough typical values for SnO$_2$, not measured results. The crystal is anisotropic. For a speed along $z$ 1.3 times that along $x$, with the mean inverse cube of the speed and a spherical zone held fixed, numerical integration over directions gives shares of 0.104 percent along $x$ and 0.094 percent along $z$. In doped material electrons carry heat as well. At a chosen electrical conductivity of 100 S/cm, the Wiedemann--Franz law for degenerate carriers, $\kappa_e=(\pi^2/3)(k_B/e)^2\sigma T$, gives 0.073 W/(m K), about three times what the gap removes. At this conductivity the carriers in SnO$_2$ are typically only partly degenerate, so the value is an order-of-magnitude estimate. Thin layers can also break the assumption of bulk lifetimes: in the stack considered here, diffuse interfaces could lower $\kappa$ by about a quarter. At 300 K, the corrections estimated in this section for Bose statistics, the smaller zone, bent branches and anisotropy change the share by at most a factor of about three, and it stays well below one percent.
